# Why Coulomb centres photoionise with a step and short-range centres do not

**Question.** Light lifts an electron from a localised state into the conduction band. If the centre left behind is positively charged, the cross-section starts at a finite value at the threshold photon energy. If the electron leaves a centre whose final-state potential is short-ranged, the cross-section starts from zero, as a power of the excess energy. In both cases the electron emerges arbitrarily slowly, and the light acts on it in the same small region. Why does the distant part of the potential decide the threshold law?

**Answer.**

## The mechanism

Absorption takes place where the initial orbital is, so the cross-section measures how much of the outgoing wave is found near the centre. A slow free electron has a very long wavelength. To reach a short-range centre, its wave must change to the short interior wavelength over a fixed distance. It is mostly reflected, and for $l>0$ a centrifugal barrier keeps it out as well.

A Coulomb tail accelerates the electron gradually. The wavelength shrinks slowly all the way in, there is almost no reflection at large distance, and the electron arrives near the centre with a kinetic energy set by the attraction. Whether it started with zero energy or slightly more hardly matters there.

## Separating the absorption from the threshold law

Take weak light, an isotropic parabolic band of mass $m^*$, one active electron and the dipole approximation. A field $F\cos\omega t$ along $z$ gives the absorbing perturbation $(eFz/2)e^{-i\omega t}$. With final states normalised per unit energy, the golden rule gives the rate

$$W=\frac{2\pi}{\hbar}\frac{e^2F^2}{4}|\langle E|z|i\rangle|^2 .$$

The photon flux in a medium of refractive index $n_r$ is $n_rc\epsilon_0F^2/(2\hbar\omega)$, if the local field equals the average field. Dividing, and using $e^2/(\epsilon_0c)=4\pi\hbar\alpha$,

$$\sigma=\frac{\pi e^2\omega}{n_rc\epsilon_0}|\langle E|z|i\rangle|^2=\frac{4\pi^2\alpha}{n_r}\hbar\omega\,|\langle E|z|i\rangle|^2 .$$

From here on $\hbar=m^*=1$. Lengths are in donor Bohr radii $a^*$ and energies in donor hartrees $\mathrm{Ha}^*$, so the Coulomb potential is $-1/r$. The excess energy is $E=k^2/2$.

Write the radial functions as $u=r\times$ (radial part). For an s initial state, $\langle Y_{10}|\cos\theta|Y_{00}\rangle=1/\sqrt3$, so the angular factor in $\sigma$ is $1/3$. The final wave obeys

$$u''=\left[\frac{l(l+1)}{r^2}+2V(r)-2E\right]u .$$

Let $\phi$ be the solution that starts as $r^{l+1}$, and write $u=A\phi$, where $A$ supplies the energy normalisation. Then, for s→p,

$$\sigma=\frac{4\pi^2\alpha}{3n_r}\,\omega\,(AM)^2,\qquad M=\int_0^\infty \phi\,r\,u_i\,dr .$$

The starting condition of $\phi$ does not contain $E$, and $E$ enters its equation linearly, so at any fixed $r$ the function $\phi$ is a convergent power series in $E$. At large $r$ it grows at most about as fast as $e^{\sqrt{2|E|}\,r}$, which the exponential decay of the bound orbital overcomes when $|E|$ is small. Hence $M$ is smooth through $E=0$. The photon energy $\omega$ is smooth too. Unless $M(0)=0$, the threshold law is the law of $A^2$.

To fix $A$, let $u\to N\sin(kr+\delta)$ far away. The overlap of two such waves is $N^2(\pi/2)\,\delta(k-k')$. Since $dE=k\,dk$, we have $\delta(k-k')=k\,\delta(E-E')$. Unit normalisation in energy requires $N^2=2/(\pi k)$. The slowly growing logarithmic phase of a Coulomb wave does not alter this.

## The Coulomb tail brings the wave in

At large $r$ let $p^2=2E+2/r$ be the squared local wavenumber. Try $u=p^{-1/2}e^{iS}$ with $S'=p$. Then $u'=(ip-p'/2p)u$, and a second derivative gives

$$u''=\left[-p^2+q\right]u,\qquad q=\frac{3p'^2}{4p^2}-\frac{p''}{2p}.$$

The trial wave is good where $q$ and the omitted centrifugal term have little effect. From $pp'=-1/r^2$,

$$\frac{|p'|}{p^2}=\frac1{r^2p^3}\le\frac1{\sqrt{8r}},\qquad q=\frac{5}{4r^4p^4}-\frac1{r^3p^2},$$

because $p^2\ge2/r$ for every $E\ge0$. The same inequality gives $|q|\le 13/(16r^2)$. The centrifugal term also falls as $1/r^2$. The accumulated error from $r$ outward is of order

$$\int_r^\infty\frac{dr'}{r'^2p}\le\int_r^\infty\frac{dr'}{r'^2}\sqrt{\frac{r'}{2}}=\sqrt{\frac2r}.$$

This bound does not depend on $E$. Therefore

$$u\simeq\sqrt{\frac{2}{\pi p(r)}}\,\sin\left(\int p\,dr+\text{const}\right)$$

holds from moderately large $r$ to infinity, even as $E\to0$. Its prefactor becomes $\sqrt{2/\pi k}$ at infinity, as it must. At a fixed $r$ it tends to the finite value belonging to $p=\sqrt{2/r}$.

The centrifugal barrier does not spoil this. At $E=0$ its turning point follows from $2/r=l(l+1)/r^2$, so $r=l(l+1)/2$, a fixed distance.

At $E=0$ the wave can be found in closed form. Put $u=\sqrt r\,w(x)$ with $x=\sqrt{8r}$, and let $D=r\,d/dr=\tfrac12x\,d/dx$. Since $r^2u''=D(D-1)u$, and passing the factor $\sqrt r$ replaces $D$ by $D+\tfrac12$,

$$\left(D^2-\tfrac14\right)w=[l(l+1)-2r]w\;\Rightarrow\;\left(x\frac{d}{dx}\right)^2w=\left[(2l+1)^2-x^2\right]w .$$

This is Bessel's equation of order $2l+1$, and the regular solution is $u=c\sqrt r\,J_{2l+1}(\sqrt{8r})$. Its large-$r$ amplitude is $c\sqrt{2/\pi}\,(r/8)^{1/4}$, while the normalised wave needs $\sqrt{2/\pi}\,(r/2)^{1/4}$. Hence $c=\sqrt2$. The leading term of the Bessel function at small $r$ gives

$$A=\frac{2^{l+1}}{(2l+1)!}.$$

The values of $A^2$ are $4$, $4/9$ and $1/225$ for $l=0,1,2$. Outward numerical integration of the radial equation reproduces all three within the tested 0.1 %. So $A$ stays finite and non-zero at threshold in every partial wave.

## The threshold value for a donor

For the donor ground state, $u_i=2re^{-r}$. Insert the series $J_3(\sqrt{8r})=\sum_s(-1)^s(2r)^{s+3/2}/[s!(s+3)!]$ and use $\int_0^\infty r^{s+4}e^{-r}dr=(s+4)!$:

$$AM=2\sqrt2\int_0^\infty r^{5/2}J_3(\sqrt{8r})e^{-r}dr
=8\sum_{s=0}^\infty\frac{(-2)^s}{s!}(s+4).$$

The two parts of the sum are $4e^{-2}$ and $-2e^{-2}$, so $AM=16e^{-2}$. At threshold $\omega=1/2$, and

$$\sigma_{\rm th}=\frac{4\pi^2\alpha}{3n_r}\cdot\frac12\cdot\frac{256}{e^4}\,a^{*2}
=\frac{512\pi^2}{3e^4}\frac{\alpha a^{*2}}{n_r}.$$

The finite start is also a continuation of the bound series. A highly excited bound state has $u\simeq (N_b/\sqrt p)\sin(\dots)$. If $T=2\int dr/p$ is its classical period, unit norm requires $N_b^2T/4=1$. The level spacing is $\Delta E=2\pi/T$, so $N_b^2=(2/\pi)\Delta E$, which is the continuum normalisation times the spacing. For levels at $-1/(2n^2)$ the spacing is $1/n^3$, and $n^3|\langle np|r|1s\rangle|^2$ must approach $256/e^4=4.689$. The computed values are 5.445, 4.766 and 4.708 at $n=5$, 15 and 30. Averaged over unresolved lines, the absorption passes through threshold without a jump. The step appears when the lines are counted separately from ionisation.

There is an exception. Take a model initial orbital $re^{-\beta r}$ with $\beta$ free. For $\beta\ne1$ it is not an eigenstate of the donor potential, but of $-\beta/r$. The same sum is then proportional to $\beta^{-5}(4-2/\beta)e^{-2/\beta}$. It vanishes at $\beta=1/2$. There $r\,u_i$ is proportional to $r^2e^{-r/2}$, the bound 2p function of the final-state potential. This is orthogonal to every continuum p wave, so the cross-section vanishes at every excess energy, not only at threshold. If another orbital gives $M(0)=0$ while $M$ is not zero at all energies, $M$ starts linearly in $E$, or with a higher power, and the cross-section starts from zero as $E^2$ or faster. The Coulomb tail guarantees a non-zero $A$, not a non-zero $M$.

## A short-range potential keeps the slow wave out

Now let $V=0$ beyond a radius $R$. First take an s wave and a sharp edge, with a slowly varying interior. Just inside, write $u=a\sqrt{2/\pi p}\,\sin\theta$ and $u'=a\sqrt{2p/\pi}\,\cos\theta$, where $a^2=1$ is the value without reflection. Outside, energy normalisation requires $ku^2+u'^2/k=2/\pi$. Matching $u$ and $u'$ gives

$$a^2=\left[\frac kp\sin^2\theta+\frac pk\cos^2\theta\right]^{-1}.$$

As $k\to0$ with $p$ fixed and $\cos\theta\ne0$, the second term dominates and $a^2\simeq k/(p\cos^2\theta)$. This is the mismatch of wavelengths in one formula: the interior weight falls as $k\propto\sqrt E$.

For any $l$ and any interior, the zero-energy solution outside is

$$\phi=g\,r^{l+1}+b\,r^{-l}.$$

At small $k$ this form still holds for $R<r\ll1/k$, where it can be joined to the free waves

$$kr\,j_l(kr)\simeq\frac{(kr)^{l+1}}{(2l+1)!!},\qquad -kr\,y_l(kr)\simeq\frac{(2l-1)!!}{(kr)^l}.$$

These become a sine and a cosine of unit amplitude far away. Their coefficients in $\phi$ are $g(2l+1)!!/k^{l+1}$ and $bk^l/(2l-1)!!$. If $g\ne0$, the first dominates. Scaling its amplitude to $\sqrt{2/\pi k}$ gives

$$A^2=\frac2\pi\,\frac{k^{2l+1}}{[(2l+1)!!]^2g^2},\qquad \sigma\propto E^{\,l+1/2}.$$

One factor $k$ is the wavelength mismatch. The remaining $k^{2l}$ comes from the centrifugal barrier: without a Coulomb tail its turning point lies at $\sqrt{l(l+1)}/k$ and recedes to infinity. An s state leads to $l=1$ and $E^{3/2}$. A p state leads to $l=0$ and $l=2$, and the s wave sets the law, $E^{1/2}$, if its matrix element is not zero.

The condition $g\ne0$ excludes a resonance at zero energy. For $l=0$ and $g=0$ the outside wave is the constant $b$, and $A^2\simeq2/(\pi kb^2)$, which diverges as $E^{-1/2}$. A square well of unit radius with interior wavenumber $\pi/2$ at $E=0$ is resonant, and the computed exponent of $A^2$ is $-0.500$. With interior wavenumber 2.5 it is $+0.500$.

## Removing the tail and nothing else

A rough, typical parameter set for a shallow donor in GaAs is $m^*=0.067\,m_e$ and static permittivity 12.9. It gives a binding energy of 5.48 meV, $\mathrm{Ha}^*=10.96$ meV, $a^*=10.19$ nm, $n_r=\sqrt{12.9}=3.59$ and $\alpha a^{*2}/n_r=2.109\times10^{-15}$ cm². Therefore

$$\sigma_{\rm th}=30.85\times2.109\times10^{-15}\ \text{cm}^2=6.51\times10^{-14}\ \text{cm}^2 .$$

The value 12.9 is a room-temperature permittivity. A low-temperature value near 12.4 raises the binding energy to 5.9 meV and lowers $\sigma_{\rm th}$ to $6.1\times10^{-14}$ cm², so the digits here and below describe the model and apply to GaAs only to several per cent.

To isolate the cause, hold the initial orbital and the potential inside $33a^*=336$ nm fixed, and set the final-state potential to zero beyond that radius. The last column below is a different model: a zero-range centre with the same binding energy.

| Excess (meV) | Coulomb (cm²) | Tail removed (cm²) | Zero range (cm²) |
|---|---|---|---|
| 0.001 | $6.50\times10^{-14}$ | $5.96\times10^{-16}$ | $1.74\times10^{-19}$ |
| 0.01 | $6.48\times10^{-14}$ | $7.46\times10^{-15}$ | $5.48\times10^{-18}$ |
| 0.1 | $6.20\times10^{-14}$ | $4.87\times10^{-14}$ | $1.65\times10^{-16}$ |
| 1 | $4.15\times10^{-14}$ | $3.61\times10^{-14}$ | $3.33\times10^{-15}$ |
| 5 | $1.09\times10^{-14}$ | $1.09\times10^{-14}$ | $8.81\times10^{-15}$ |

At 5 meV, removing the tail changes the cross-section by 0.4 %. At 0.001 meV it lowers it by a factor of 109. These figures belong to this cut radius, which lies midway between zero-energy p-wave resonances at $27.4a^*$ and $40.3a^*$, where the suppression is close to its largest. The factor at 0.001 meV is about 6 for a cut at $28a^*$, 59 at $30a^*$ and 18 at $38a^*$, and the change at 5 meV ranges over about $\pm3$ % for cuts between $30a^*$ and $38a^*$. A cut at $40a^*$ happens to leave a p-wave resonance close to zero energy, and the cross-section at 0.001 meV is then about ten times larger than with the tail; it is already falling there from a peak between 0.001 and 0.002 meV, but it drops below the value with the tail only under about 0.0003 meV. The initial orbital is negligible beyond 336 nm, so the light does not probe the removed region. The tail acts by admitting the slow wave.

The edge formula accounts for the size of the effect at 1 meV. There $k^2=2/10.96=0.183$ and $p^2=k^2+2/33=0.243$, so $k/p=0.87$. The ratio $a^2$ must lie between 0.87 and 1.15, apart from the small centrifugal term; the table gives 0.87.

The power law needs $kR\ll1$, and near a resonance a still lower energy. The value $kR=1$ corresponds to $10.96/(2\times33^2)=0.005$ meV. Between 0.001 and 0.01 meV the tail-removed result therefore rises by 12.5, not yet by $10^{3/2}=31.6$. Far below this range, at $k=2\times10^{-4}$ and $4\times10^{-4}$, the exponents of $E$ are 0.500, 1.500 and 2.500 for $l=0,1,2$.

For the zero-range centre, $u_i=\sqrt{2\kappa}\,e^{-\kappa r}$, and the potential does not act on the final p wave. Since $r\,j_1(kr)=-\partial_k j_0(kr)$,

$$\int_0^\infty r^2j_1(kr)e^{-\kappa r}dr=-\frac{\partial}{\partial k}\frac1{k^2+\kappa^2}=\frac{2k}{(k^2+\kappa^2)^2}.$$

With $u=\sqrt{2/\pi k}\,kr\,j_1(kr)$ this gives $(AM)^2=16\kappa k^3/[\pi(k^2+\kappa^2)^4]$. The photon energy is $(k^2+\kappa^2)/2$, so

$$\sigma=\frac{32\pi\alpha}{3n_r}\frac{\kappa k^3}{(k^2+\kappa^2)^3}\,a^{*2}.$$

Setting the logarithmic derivative $3/k-6k/(k^2+\kappa^2)$ to zero puts the maximum at $k=\kappa$. Here $\kappa=1$, and the maximum is $(4\pi/3)\times2.109\times10^{-15}=8.83\times10^{-15}$ cm² at an excess of 5.48 meV. At 0.01 meV this centre absorbs about 12 000 times more weakly than the donor. That ratio also contains the difference between the initial orbitals, which the tail-removal comparison avoids.

## What a real sample does to the edge

The sharp step belongs to an isolated centre. The example assumes a very pure layer at 4.2 K, with $2\times10^{13}$ donors and $2\times10^{12}$ acceptors per cm³. Even here the nearest charged impurity lies on average about 350 nm away if the charges are placed at random. Ionised donors tend to lie near acceptors, which makes the distance from a neutral donor somewhat larger. Treating its field as uniform, the escape barrier is lowered by roughly 0.6 meV, about a tenth of the binding energy. The top of the lowered barrier then lies as far out as the impurity itself, where the field is not uniform, so this is only an order of magnitude. This is the largest energy shift among the effects estimated, and it blurs the boundary between high bound states and the continuum. A central-cell shift of roughly 0.1 meV would change the binding by 2 %, the polaron mass correction is about 1 %, and nonparabolicity enters on a scale of 0.4 %.

Screening cuts the Coulomb tail, so in principle it restores a power law at the lowest energies. Free electrons alone give a screening length of 17 µm. If electrons on the donors can also rearrange, the linear screening formula gives 378 nm. This is only a rough scale, because a sphere of that radius holds about one charged impurity and the interaction between neighbouring charges is comparable with the thermal energy. A sharp cut at 378 nm would have $kR=1$ at $5.48\times(10.19/378)^2=0.004$ meV, and the power law would set in only well below that energy. A screened tail fades gradually, however, and still guides the wave in from several screening lengths away. The power law is then confined to much lower energies, of order $10^{-4}$ meV or less, far inside the blurred edge. For a neutral final centre, the derivation covers a potential that vanishes beyond some radius; a polarisation tail would need separate treatment. The remaining estimates are in the numerical output.

## Calculated quantities

```
Inputs, GaAs-like donor, rough typical values
mass 0.067 m_e; static eps 12.9; high-frequency eps 10.9
TO phonon 33.0 meV; gap 1520.0 meV; core shift 0.1 meV
T 4.2 K; donors 2.0e+13 cm^-3; acceptors 2.0e+12 cm^-3
binding energy 5.478 meV; Ha* 10.956 meV
a* 10.189 nm; refractive index 3.592
alpha a*^2/n_r = 2.1091e-15 cm^2
Coulomb A^2 at E=0 for l=0,1,2 (units a*^-(2l+1)/Ha*): 4.00007 0.44445 0.00444
(A M)^2 at E=0: integrated 4.68887, 256/e^4 4.68880 a*^2/Ha*
bound series n=5: n^3 |<np|r|1s>|^2 = 5.44467 a*^2
bound series n=15: n^3 |<np|r|1s>|^2 = 4.76600 a*^2
bound series n=30: n^3 |<np|r|1s>|^2 = 4.70795 a*^2
threshold sigma: integrated 6.5070e-14, closed form 6.5069e-14 cm^2
Coulomb E=0, r=10 a*: |p'|/p^2 = 0.1118
Coulomb E=0, r=100 a*: |p'|/p^2 = 0.0354
Coulomb E=0, r=1000 a*: |p'|/p^2 = 0.0112
p-wave turning point, Coulomb E=0: 10.19 nm
p-wave turning point, free at 0.01 meV: 337.2 nm
tail removed beyond 33 a* = 336.2 nm
exponents of E with tail removed, l=0,1,2: 0.5000 1.4999 2.5000
square well s-wave exponents: ordinary 0.5000, resonant -0.5000
M(E=0) for orbital r exp(-r/2), relative to 1s: 2.9e-12
excess meV | sigma in cm^2: Coulomb | tail removed | zero range
0.001 | 6.5037e-14 | 5.9637e-16 | 1.7423e-19
0.010 | 6.4753e-14 | 7.4613e-15 | 5.4825e-18
0.100 | 6.2002e-14 | 4.8726e-14 | 1.6512e-16
1.000 | 4.1452e-14 | 3.6109e-14 | 3.3335e-15
5.000 | 1.0912e-14 | 1.0871e-14 | 8.8071e-15
zero-range maximum 8.8347e-15 cm^2 at excess 5.478 meV
Neglected effects
mean distance to nearest charged impurity 348.9 nm
its field 0.0092 kV/cm; uniform-field edge lowering 0.640 meV
free electrons 8.66e+08 cm^-3; their screening length 17.3 um
screening length if donor electrons rearrange 378.4 nm
core shift / binding 1.83 %
binding / gap (nonparabolicity scale) 0.36 %
polaron mass change 1.19 %
index change at threshold photon energy 0.22 %
photon wavevector times a* 1.02e-03
kT 0.362 meV; n=2 to n=1 population ratio 4.7e-05
donor overlap parameter N_D^(1/3) a* 0.0277
```
